# Scissor Shifts and Current Matching in a Tandem Thermophotovoltaic Cell: verification in Python

```python
"""Current matching of a series two-junction thermophotovoltaic cell.

Result under test: below a blackbody at temperature T, with lower gap E_l,
the unique upper gap E_u giving equal absorbed photon fluxes satisfies
N(E_u/kT) = N(E_l/kT)/2, N(x) = integral from x to infinity of
t^2/(exp(t)-1) dt. Bisection finds it from a proven bracket.
Gaps are in eV, fluxes in photons/(cm^2 s), currents in A/cm^2.
The cells have step absorptance; departures from this are sized separately.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

q, h, c = const.e, const.h, const.c
k_ev = const.k / q
T_emitter, T_cell = 2400.0, 300.0
E_lower = 1.0
tolerance = 1e-6
kT = k_ev * T_emitter


def spectral_number(x):
    return x * x / math.expm1(x)


def photon_integral(x):
    """Series for N(x), stopped by a rigorous bound on its tail."""
    total, m = 0.0, 1
    while True:
        term = math.exp(-m * x) * (x*x/m + 2*x/m**2 + 2/m**3)
        if total > 0 and term / (-math.expm1(-x)) < 1e-15 * total:
            return total
        total += term
        m += 1


def flux(gap, temperature):
    thermal = const.k * temperature
    prefactor = 2 * math.pi * thermal**3 / (h**3 * c**2) * 1e-4
    return prefactor * photon_integral(gap / (k_ev * temperature))


def bracket_factor(x, d):
    return (1 + d / x)**2 * math.exp(-d)


def matched_gap(lower, temperature, share=0.5, tol=tolerance):
    """Solve N(upper/kT) = share*N(lower/kT) by bisection."""
    thermal = k_ev * temperature
    x_low = lower / thermal
    target = share * photon_integral(x_low)
    d = 1.0
    while bracket_factor(x_low, d) >= share:
        d *= 2
    left, right = lower, lower + d * thermal
    rows = []
    while (right - left) / 2 > tol:
        middle = (left + right) / 2
        g = photon_integral(middle / thermal) / target - 1
        rows.append((left, right, middle, g))
        if g > 0:
            left = middle
        else:
            right = middle
    return (left + right) / 2, d, rows


def flux_by_wavelength(gap, temperature=T_emitter):
    """Direct Planck photon count; wavelength is in micrometres."""
    edge = h * c / (gap * q) * 1e6
    scale = h * c / (const.k * temperature) * 1e6

    def density(wavelength):
        return (2 * math.pi * c * 1e14 / wavelength**4
                / math.expm1(scale / wavelength))
    return quad(density, 0.1, edge, epsabs=0, epsrel=1e-11, limit=200)[0]


# Main solution and independent solution of the original flux equality.
E_upper, d_bracket, table = matched_gap(E_lower, T_emitter)
x_l, x_u = E_lower / kT, E_upper / kT
total_flux = flux_by_wavelength(E_lower)


def flux_difference(gap):
    return 2 * flux_by_wavelength(gap) - total_flux


reference_gap = brentq(flux_difference, 1.05, 1.6, xtol=1e-12)
assert abs(E_upper - reference_gap) < tolerance
for gap in (0.5, E_lower, E_upper, 1.6):
    assert abs(flux(gap, T_emitter) / flux_by_wavelength(gap) - 1) < 1e-8
scan = [flux_difference(e) for e in np.linspace(1.0, 3.0, 81)]
assert np.count_nonzero(np.diff(np.sign(scan))) == 1
width = d_bracket * kT
assert len(table) == math.ceil(math.log2(width / (2 * tolerance)))
smallest_g = min(abs(row[3]) for row in table)
assert smallest_g > 1e-11

# The bracket inequality is tested over small and large arguments.
for x in (0.3, 1.0, 3.0, x_l, 9.0):
    base = quad(spectral_number, x, x + 60, epsabs=0, epsrel=1e-10)[0]
    for d in (0.2, 1.0, 2.0, 5.0):
        beyond = quad(spectral_number, x+d, x+d+60,
                      epsabs=0, epsrel=1e-10)[0]
        assert beyond <= bracket_factor(x, d) * base

# Sensitivities, checked by solving neighbouring problems.
gap_slope = spectral_number(x_l) / (2 * spectral_number(x_u))
temperature_slope = (E_upper - E_lower * gap_slope) / T_emitter


def tight_solution(lower, temperature):
    return matched_gap(lower, temperature, tol=1e-11)[0]


fd_gap = (tight_solution(1.001, T_emitter)
          - tight_solution(0.999, T_emitter)) / 0.002
fd_temperature = (tight_solution(1.0, T_emitter + 1)
                  - tight_solution(1.0, T_emitter - 1)) / 2
assert abs(fd_gap - gap_slope) < 2e-5
assert abs(fd_temperature / temperature_slope - 1) < 1e-4
flux_slope = -spectral_number(x_u) / (kT * photon_integral(x_u))
fd_flux = (flux_by_wavelength(E_upper + 1e-4)
           - flux_by_wavelength(E_upper - 1e-4)) / 2e-4
assert abs(fd_flux / flux_by_wavelength(E_upper) / flux_slope - 1) < 1e-5

upper_flux = flux_by_wavelength(E_upper)
lower_flux = total_flux - upper_flux
matched_current = q * min(upper_flux, lower_flux)
losses = []
for offset in (-0.01, 0.01):
    up = flux_by_wavelength(E_upper + offset)
    losses.append(1 - q * min(up, total_flux - up) / matched_current)

# Optical leakage through the upper junction.
leak = 0.05
leaky_gap = matched_gap(E_lower, T_emitter, share=0.5/(1-leak))[0]
leaky_upper = flux_by_wavelength(leaky_gap)
assert abs((1-leak)*leaky_upper
           / (total_flux-leaky_upper+leak*leaky_upper) - 1) < 2e-5

# A linearly rising emissivity; its constant scale cancels.
emissivity_slope = 0.20


def weighted_count(start, stop):
    def density(energy):
        return ((1 + emissivity_slope * (energy - E_lower))
                * energy**2 / math.expm1(energy / kT))
    return quad(density, start, stop, epsabs=0, epsrel=1e-10)[0]


coloured_gap = brentq(lambda e: weighted_count(e, 10.0)
                      - weighted_count(E_lower, e), 1.05, 1.6)
assert coloured_gap > E_upper

# Warming lowers both gaps; the emitter is unchanged.
warming, gap_fall = 50.0, 0.0004
fall = warming * gap_fall
warm_upper = flux_by_wavelength(E_upper - fall)
warm_lower = flux_by_wavelength(E_lower - fall) - warm_upper
warm_mismatch = warm_upper / warm_lower - 1


# Ideal radiative junctions distinguish flux matching from maximum power.
def operating_point(upper, index_squared):
    absorbed_u = flux(upper, T_emitter)
    absorbed_l = flux(E_lower, T_emitter) - absorbed_u
    coupling = index_squared / (1 + index_squared)
    dark_u = (1 + index_squared) * flux(upper, T_cell)
    dark_l = flux(E_lower, T_cell)
    limit = min(absorbed_u,
                (absorbed_l + coupling*absorbed_u) / (1+coupling))

    def state(fraction):
        extracted = fraction * limit
        recomb_u = absorbed_u - extracted
        recomb_l = absorbed_l + coupling*recomb_u - extracted
        v_u = k_ev * T_cell * math.log1p(max(recomb_u, 0) / dark_u)
        v_l = k_ev * T_cell * math.log1p(max(recomb_l, 0) / dark_l)
        return extracted, v_u, v_l, recomb_u, recomb_l

    def negative_power(fraction):
        values = state(fraction)
        return -fraction * (values[1] + values[2])
    best = minimize_scalar(negative_power, bounds=(0.5, 1.0),
                           method="bounded", options={"xatol": 1e-9})
    values = state(best.x)
    return q * values[0] * (values[1] + values[2]), values


def emission_with_voltage(gap, voltage):
    thermal = k_ev * T_cell

    def density(energy):
        return energy**2 / math.expm1((energy - voltage) / thermal)
    integral = quad(density, gap, gap + 40*thermal,
                    epsabs=0, epsrel=1e-9)[0]
    return 2 * math.pi * q**3 / (h**3 * c**2) * 1e-4 * integral


refractive_index = 3.5
power_results = []
gap_grid = np.linspace(1.15, 1.27, 121)
for index_squared in (0.0, refractive_index**2):
    powers = [operating_point(e, index_squared)[0] for e in gap_grid]
    best = int(np.argmax(powers))
    assert 0 < best < len(gap_grid) - 1
    at_match, state = operating_point(E_upper, index_squared)
    extracted, v_u, v_l, recomb_u, recomb_l = state
    emitted_u = (1+index_squared) * emission_with_voltage(E_upper, v_u)
    emitted_l = emission_with_voltage(E_lower, v_l)
    assert abs(emitted_u / recomb_u - 1) < 0.01
    assert abs(emitted_l / recomb_l - 1) < 0.01
    loss = 1 - at_match / powers[best]
    assert loss < 0.02
    power_results.append((gap_grid[best], at_match, loss, state))

# Radiated power and ohmic loss for the same illumination.
power_scale = 2 * math.pi * q**4 / (h**3 * c**2) * 1e-4


def radiated_power(start, stop):
    integral = quad(lambda e: e**3 / math.expm1(e/kT), start, stop,
                    epsabs=0, epsrel=1e-10)[0]
    return power_scale * integral


subgap_power = radiated_power(1e-9, E_lower)
total_power = subgap_power + radiated_power(E_lower, 12.0)
stefan_power = const.sigma * T_emitter**4 * 1e-4
assert abs(total_power / stefan_power - 1) < 1e-7
parasitic = 0.05
resistance = 0.010
plain_state = power_results[0][3]
operating_current = q * plain_state[0]
operating_voltage = plain_state[1] + plain_state[2]
ohmic_drop = operating_current * resistance

print(f"Emitter {T_emitter:.0f} K; cell {T_cell:.0f} K")
print(f"Lower gap {E_lower:.3f} eV; kT emitter {kT:.6f} eV")
print(f"x_lower {x_l:.6f}; N(x_lower) {photon_integral(x_l):.8f}")
print(f"Bracket factor d=1: {bracket_factor(x_l, 1):.6f}")
print(f"Accepted d={d_bracket:.0f}; factor "
      f"{bracket_factor(x_l, d_bracket):.6f}")
print(f"Initial width {width:.6f} eV; tolerance {tolerance:.1e} eV")
print("step  left/eV   right/eV  middle/eV  g")
for number, row in enumerate(table, 1):
    print(f"{number:2d} {row[0]:.7f} {row[1]:.7f} "
          f"{row[2]:.7f} {row[3]:+.3e}")
print(f"Halvings {len(table)}; smallest |g| {smallest_g:.2e}")
print(f"Matched upper gap {E_upper:.6f} eV")
print(f"Independent quadrature root {reference_gap:.6f} eV")
print(f"x_upper {x_u:.6f}; N(x_upper) {photon_integral(x_u):.8f}")
for label, gap in (("Upper", E_upper), ("Lower", E_lower)):
    print(f"{label} cutoff wavelength {h*c/(gap*q)*1e9:.2f} nm")
print(f"Upper absorbed flux {upper_flux:.6e} /(cm2 s)")
print(f"Lower absorbed flux {lower_flux:.6e} /(cm2 s)")
print(f"Matched short-circuit current {matched_current:.4f} A/cm2")
print(f"dE_upper/dE_lower {gap_slope:.6f}")
print(f"dE_upper/dT {temperature_slope*1000:.6f} meV/K")
print(f"Relative upper-flux slope {flux_slope/10:.4f} %/meV")
print(f"Current loss at -10, +10 meV: "
      f"{losses[0]*100:.3f}, {losses[1]*100:.3f} %")
print(f"Leak {leak*100:.0f} %: gap {leaky_gap:.5f} eV, "
      f"shift {(leaky_gap-E_upper)*1000:+.2f} meV")
print(f"Emissivity +{emissivity_slope*100:.0f} %/eV: "
      f"shift {(coloured_gap-E_upper)*1000:+.2f} meV")
print(f"Warming {warming:.0f} K; gap fall {gap_fall*1000:.1f} meV/K")
print(f"Warm upper/lower flux mismatch {warm_mismatch*100:+.3f} %")
for label, result in zip(("No coupling", "Coupling"), power_results):
    print(f"{label}: power-best gap {result[0]:.3f} eV (1 meV grid)")
    print(f"  power at match {result[1]:.3f} W/cm2; "
          f"loss from best {result[2]*100:.3f} %")
print(f"Coupling refractive index {refractive_index:.1f}")
print(f"No coupling: current {operating_current:.3f} A/cm2, "
      f"voltage {operating_voltage:.4f} V")
print(f"Resistance {resistance*1000:.0f} mohm cm2: drop "
      f"{ohmic_drop:.4f} V, {ohmic_drop/operating_voltage*100:.2f} %")
print(f"Blackbody power {total_power:.3f} W/cm2; "
      f"sub-gap share {subgap_power/total_power*100:.2f} %")
print(f"Sub-gap absorption {parasitic*100:.0f} %: heat "
      f"{parasitic*subgap_power:.3f} W/cm2")
print("checks complete")
```

Printed output:

```
Emitter 2400 K; cell 300 K
Lower gap 1.000 eV; kT emitter 0.206816 eV
x_lower 4.835216; N(x_lower) 0.27938005
Bracket factor d=1: 0.535781
Accepted d=2; factor 0.270448
Initial width 0.413632 eV; tolerance 1.0e-06 eV
step  left/eV   right/eV  middle/eV  g
 1 1.0000000 1.4136320 1.2068160 -2.939e-04
 2 1.0000000 1.2068160 1.1034080 +4.219e-01
 3 1.1034080 1.2068160 1.1551120 +1.938e-01
 4 1.1551120 1.2068160 1.1809640 +9.280e-02
 5 1.1809640 1.2068160 1.1938900 +4.530e-02
 6 1.1938900 1.2068160 1.2003530 +2.227e-02
 7 1.2003530 1.2068160 1.2035845 +1.093e-02
 8 1.2035845 1.2068160 1.2052002 +5.303e-03
 9 1.2052002 1.2068160 1.2060081 +2.501e-03
10 1.2060081 1.2068160 1.2064121 +1.103e-03
11 1.2064121 1.2068160 1.2066140 +4.041e-04
12 1.2066140 1.2068160 1.2067150 +5.509e-05
13 1.2067150 1.2068160 1.2067655 -1.194e-04
14 1.2067150 1.2067655 1.2067403 -3.216e-05
15 1.2067150 1.2067403 1.2067276 +1.147e-05
16 1.2067276 1.2067403 1.2067339 -1.035e-05
17 1.2067276 1.2067339 1.2067308 +5.602e-07
18 1.2067308 1.2067339 1.2067324 -4.893e-06
Halvings 18; smallest |g| 5.60e-07
Matched upper gap 1.206732 eV
Independent quadrature root 1.206731 eV
x_upper 5.834808; N(x_upper) 0.13968972
Upper cutoff wavelength 1027.44 nm
Lower cutoff wavelength 1239.84 nm
Upper absorbed flux 1.221289e+20 /(cm2 s)
Lower absorbed flux 1.221294e+20 /(cm2 s)
Matched short-circuit current 19.5672 A/cm2
dE_upper/dE_lower 0.937688
dE_upper/dT 0.112101 meV/K
Relative upper-flux slope -0.3456 %/meV
Current loss at -10, +10 meV: 3.511, 3.401 %
Leak 5 %: gap 1.19186 eV, shift -14.87 meV
Emissivity +20 %/eV: shift +10.98 meV
Warming 50 K; gap fall 0.4 meV/K
Warm upper/lower flux mismatch +0.878 %
No coupling: power-best gap 1.208 eV (1 meV grid)
  power at match 35.234 W/cm2; loss from best 0.030 %
Coupling: power-best gap 1.190 eV (1 meV grid)
  power at match 34.284 W/cm2; loss from best 0.763 %
Coupling refractive index 3.5
No coupling: current 19.036 A/cm2, voltage 1.8509 V
Resistance 10 mohm cm2: drop 0.1904 V, 10.28 %
Blackbody power 188.129 W/cm2; sub-gap share 73.23 %
Sub-gap absorption 5 %: heat 6.888 W/cm2
checks complete
```
